# Why mixed-space phonon interpolation is exact on the grid but distorts between: verification in Python

```python
# Mixed-space Fourier interpolation of phonons in a polar crystal (CsCl-type model, a=1).
# T(q;d)=sum_L (delta/r^3-3rr/r^5) exp(iq.r), r=d+L; d=0 (same) or (1/2,1/2,1/2) (cross).
# Mixed space: add 4*pi*f/N^3, f=qq/q^2, to the force constants of an NxNxN supercell.
# Claims: T_mix(q)=sum_j T(q_j)K(q-q_j)+4 pi f K(q); exact on the grid and for q->0;
# error ~exp(-pi N) on a cube axis; at q=2 pi s/N off axis error -> 4 pi E(s), N independent;
# acoustic error d(T_same-T_cross)_xy -> -/+ pi qx qy for large even/odd N, at q << 2 pi/N.
import numpy as np
from functools import lru_cache
from scipy.special import erfc
from scipy import constants as sc
pi = np.pi
TAU = np.array([.5, .5, .5])
def cube(v): return np.array(np.meshgrid(v, v, v, indexing='ij'), float).reshape(3, -1).T

def ewald(q, d, L=1.0, eta0=2.0):
    """Dipole lattice sum (real part), cubic lattice of side L, K=0 term omitted."""
    q, d = np.broadcast_arrays(np.atleast_2d(q).astype(float), np.atleast_2d(d).astype(float))
    eta = eta0/L; G = 2*pi/L*cube(np.arange(-4, 5)); R = L*cube(np.arange(-3, 4))
    out = np.zeros((len(q), 3, 3))
    for i in range(0, len(q), 400):
        qq, dd = q[i:i+400], d[i:i+400]
        K = qq[:, None]+G; K2 = (K**2).sum(-1); ok = K2 > 1e-24; K2 = np.where(ok, K2, 1)
        w = ok*4*pi/L**3*np.exp(-K2/(4*eta**2))/K2*np.cos(dd@G.T)
        t = (w[..., None]*K).transpose(0, 2, 1)@K
        r = dd[:, None]+R; r2 = (r**2).sum(-1); ok = r2 > 1e-18; r2 = np.where(ok, r2, 1)
        rr = np.sqrt(r2); e = erfc(eta*rr); g = 2*eta/np.sqrt(pi)*np.exp(-eta**2*r2)
        ph = ok*np.cos((r*qq[:, None]).sum(-1))
        B = ph*(e/rr**3+g/r2); C = ph*(3*e/rr**5+g*(3/r2**2+2*eta**2/r2))
        t -= (C[..., None]*r).transpose(0, 2, 1)@r
        diag = B.sum(1)-(~ok).any(1)*4*eta**3/(3*np.sqrt(pi))
        out[i:i+400] = t+diag[:, None, None]*np.eye(3)
    return out
def T_true(q, h): return ewald(q, TAU*h)[0]
def fdir(q): return np.outer(q, q)/(q@q)

@lru_cache(None)
def supercell(N, h):
    r = cube(np.arange(N))+TAU*h; r -= N*np.round(r/N)
    phi = ewald(np.zeros(3), r, L=float(N))
    im = r[:, None]+N*cube(np.arange(-1, 2)); n = np.linalg.norm(im, axis=-1)
    w = (n < n.min(1, keepdims=True)+1e-9)*1.0
    return phi, im, w/w.sum(1, keepdims=True)
def T_real(q, N, h, na=1):
    """Literal method: supercell constants + constant, shortest images."""
    phi, im, w = supercell(N, h)
    return np.einsum('r,rab->ab', (w*np.cos(im@q)).sum(1), phi+na*4*pi*fdir(q)/N**3)

def kern(x, N, h):
    s = np.sin(x/2); z = np.abs(s) < 1e-10
    k = np.where(z, np.cos(N*x/2)/np.where(z, np.cos(x/2), 1), np.sin(N*x/2)/(N*np.where(z, 1, s)))
    if (N+h) % 2 == 0: k = k*np.cos(x/2)
    return k.prod(-1)
@lru_cache(None)
def samples(N, h, plane):
    j = np.arange(-(N//2), N-N//2); g = cube(j)
    if plane: g = g[g[:, 2] == 0]
    g = 2*pi/N*g
    return g, ewald(g, TAU*h)
def T_mix(q, N, h, na=1):
    g, t = samples(N, h, bool(q[2] == 0))
    return np.einsum('j,jab->ab', kern(q-g, N, h), t)+na*4*pi*fdir(q)*kern(q, N, h)
def E_xy(s1, s2):
    b = np.array([x for x in range(-15, 16) if x], float); s = s1*s1+s2*s2
    return (s1*s2/s*np.sinc(s1)*np.sinc(s2)-s1*s1*np.sin(pi*s2)/(s*np.sinh(pi*s1))
            - np.sin(pi*s1)*np.sum(np.sinc(s2-b)*b*b/((b*b+s1*s1)*np.sinh(pi*b))))

# Ewald against a smoothly damped direct sum, and the Lorentz limit
q0 = 2*pi*np.array([.3, .2, .1]); pts = cube(np.arange(-35, 36))
for h in (0, 1):
    r = pts+TAU*h; n = np.linalg.norm(r, axis=1); r, n = r[n > 0], n[n > 0]
    w = np.exp(-(n/20)**6)*np.cos(r@q0)
    direct = np.eye(3)*(w/n**3).sum()-3*(r*(w/n**5)[:, None]).T@r
    assert np.abs(direct-T_true(q0, h)).max() < 2e-5
    assert np.abs(ewald(q0, TAU*h, eta0=2.3)[0]-T_true(q0, h)).max() < 1e-8
dirs = [np.array(v, float) for v in ([1, 0, 0], [1, 1, 0], [1, 1, 1], [3, -1, 2])]
rng = np.random.default_rng(1); eg = eG = ek = 0
for N in (3, 4):
    for h in (0, 1):
        for v in dirs:
            q = 1e-5*v
            assert np.abs(T_true(q, h)-4*pi*(fdir(q)-np.eye(3)/3)).max() < 1e-7
            eG = max(eG, np.abs(T_real(q, N, h)-T_true(q, h)).max())
            assert np.abs(T_real(q, N, h, 0)-T_true(q, h)).max() > 1
        g, t = samples(N, h, False)
        for qj, tj in zip(g, t):
            if qj@qj > 0: eg = max(eg, np.abs(T_real(qj, N, h)-tj).max())
        for i in range(6):
            q = rng.uniform(-pi, pi, 3)
            if i % 2: q[2] = 0
            ek = max(ek, np.abs(T_real(q, N, h)-T_mix(q, N, h)).max())
            assert abs(np.trace(T_real(q, N, h))) < 1e-9
            assert abs(np.trace(T_real(q, N, h, 0))+4*pi*kern(q, N, h)) < 1e-9
assert eg < 1e-9 and eG < 1e-7 and ek < 1e-9
print(f"max |dT| (1/a^3), N=3,4: grid {eg:.0e}, Gamma limit {eG:.0e}, kernel vs real space {ek:.0e}")
for N in (4, 6):
    x = pi/N; q = np.array([x, 0, 0]); err = (T_real(q, N, 1)-T_true(q, 1))[0, 0]
    pred = 64*pi**2*np.exp(-pi*(N+1))*np.sin(N*x/2)*np.sin(x/2)
    assert abs(err/pred-1) < 0.02
    print(f"[100] N={N}, qa=pi/N: dT_xx cross {err:.3e}, formula {pred:.3e} (1/a^3)")
assert abs(E_xy(.3, .7)-E_xy(.7, .3)) < 1e-12
def dT(s, N, h):
    q = 2*pi/N*np.array([s[0], s[1], 0.]); return (T_mix(q, N, h)-T_true(q, h))/(4*pi)
for s in ((.5, .5), (.3, .7), (1.5, 1.5)):
    for h in (0, 1):
        assert abs((4*dT(s, 64, h)[0, 1]-dT(s, 32, h)[0, 1])/3-E_xy(*s)) < 5e-4
    print(f"s={s}: E_xy {E_xy(*s):+.5f}; lattice dT_xy/4pi (same) N=4,8,16,64:",
          " ".join(f"{dT(s, N, 0)[0, 1]:+.5f}" for N in (4, 8, 16, 64)))
assert abs(dT((.5, .5), 64, 0)[0, 0]) < 1e-3
print(f"E_xy(2.5,2.5) = {E_xy(2.5, 2.5):+.5f} (dimensionless)")
b = np.arange(1, 15); gam = 2*pi*np.sum((-1.)**b/(b*np.sinh(pi*b)))
cur = {N: (dT((.01, .01), N, 0)+dT((.01, .01), N, 1))[0, 1]/2e-4 for N in (8, 32, 64)}
assert abs(cur[64]/gam-1) < 0.01
print(f"gamma = {gam:.5f}; lattice N=8,32,64:", " ".join(f"{c:.5f}" for c in cur.values()))
q = np.array([1e-3, 2e-3, 0.]); ac = T_true(q, 0)-T_true(q, 1)
for N in (4, 5, 8, 9, 32, 33):
    d = (T_mix(q, N, 0)-T_mix(q, N, 1)-ac)/(pi*q[0]*q[1])
    dp = (T_mix(q, N, 0, 0)-T_mix(q, N, 1, 0)-ac)[0, 1]/(pi*q[0]*q[1])
    print(f"acoustic d(Ts-Tc)_xy/(pi qx qy), N={N}: mixed {d[0, 1]:+.4f}, plain {dp:+.4f}")
    if N > 30:
        assert abs(d[0, 1]+(-1)**N) < 0.02 and abs(dp+(-1)**N/2) < 0.02
        assert abs(d[0, 0]) < 0.02 and abs(d[1, 1]) < 0.02
q = np.array([pi, .7, 0.]); tz = T_real(q, 3, 0)[0, 1]
assert abs(T_true(q, 0)[0, 1]) < 1e-10 and abs(tz) > 0.1
assert abs(tz-4*pi*fdir(q)[0, 1]*kern(q, 3, 0)) < 1e-9
assert abs(T_real(q-np.array([2*pi, 0, 0]), 3, 0)[0, 1]+tz) < 1e-9
print(f"zone face qa=(pi,0.7,0), N=3: mixed T_xy {tz:+.4f} (1/a^3), exact {abs(T_true(q, 0)[0, 1]):.0e}")

# worked example
a, m1, m2, Z, eps, kL, kT, k2 = 4e-10, 100., 30., 1., 2., 12., 2., 4.
c = Z**2*sc.e**2/(4*pi*sc.epsilon_0*eps*a**3); m = np.array([m1, m2])*sc.u
nn = cube([-.5, .5])
def SR(q, h):
    if h == 0: return np.eye(3)*8/3*(kL+2*kT)+np.diag(2*k2*(1-np.cos(q)))
    return -sum(np.cos(q@d)*(kT*np.eye(3)+(kL-kT)*fdir(d)) for d in nn)
for h in (0, 1):
    g = samples(4, h, False)[0]
    itp = np.einsum('j,jab->ab', kern(q0-g, 4, h), np.array([SR(x, h) for x in g]))
    assert np.abs(itp-SR(q0, h)).max() < 1e-11
def dyn(q, T):
    s, x = SR(q, 0)+c*T(q, 0), SR(q, 1)-c*T(q, 1)
    return np.block([[s/m[0], x/np.sqrt(m[0]*m[1])], [x/np.sqrt(m[0]*m[1]), s/m[1]]])
def w2(q, T, e):
    e = np.array(e, float); P = np.kron(np.eye(2), e/np.linalg.norm(e))
    return np.linalg.eigvalsh(P@dyn(q, T)@P.T)
def cm(x): return np.sign(x)*np.sqrt(np.abs(x))/(2*pi*sc.c*100)
mix = lambda N: (lambda q, h: T_mix(q, N, h))
assert min(np.linalg.eigvalsh(dyn(x, T_true))[0] for x in pi*cube([.08, .3, .55, .8, 1])) > 0
Lp, Tp, Zp = [1, 1, 0], [1, -1, 0], [0, 0, 1]; q = np.array([.7, .7, 0])
al = np.sort(np.concatenate([w2(q, mix(4), e) for e in (Lp, Tp, Zp)]))
assert np.allclose(al, np.linalg.eigvalsh(dyn(q, mix(4))), rtol=1e-9)
mu = m[0]*m[1]/m.sum(); rho = m.sum()/a**3
print(f"a={a*1e10:.1f} A, m={m1:.0f},{m2:.0f} u, Z={Z:.0f}, eps={eps:.0f}, kL={kL:.0f}, kT={kT:.0f}, k2={k2:.0f} N/m")
print(f"c={c:.4f} N/m, 4 pi c={4*pi*c:.3f} N/m, s={8/3*(kL+2*kT):.3f} N/m, mu={mu/sc.u:.3f} u, rho={rho:.1f} kg/m^3")
q = 1e-5*np.array([1., 1, 0]); lo, to = w2(q, T_true, Lp)[1], w2(q, T_true, Tp)[1]
assert abs((lo-to)*mu/(4*pi*c)-1) < 1e-7
thz = sc.c*100/1e12
print(f"Gamma: TO {cm(to):.2f} cm^-1 ({cm(to)*thz:.3f} THz), LO {cm(lo):.2f} cm^-1 ({cm(lo)*thz:.3f} THz)")
q = np.array([pi/4, 0, 0])
print(f"[100] N=4 qa=pi/4 LO: exact {cm(w2(q, T_true, [1,0,0])[1]):.4f}, mixed {cm(w2(q, mix(4), [1,0,0])[1]):.4f} cm^-1")
sh = 4*pi*c*E_xy(.5, .5)/mu; pL, pT = cm(lo+sh)-cm(lo), cm(to-sh)-cm(to)
print(f"limit at s=(.5,.5): 4 pi c E={sh*mu:+.4f} N/m, dLO {pL:+.3f}, dTO {pT:+.3f} cm^-1")
for N in (4, 8, 16, 64):
    q = pi/N*np.array([1., 1, 0])
    v = [cm(w2(q, T, e)[1]) for e in (Lp, Tp) for T in (T_true, mix(N))]
    print(f"[110] N={N} s=.5: LO {v[0]:.2f}->{v[1]:.2f} ({v[1]-v[0]:+.3f}), TO {v[2]:.2f}->{v[3]:.2f} ({v[3]-v[2]:+.3f}) cm^-1")
assert abs((v[1]-v[0])/pL-1) < 0.02 and abs((v[3]-v[2])/pT-1) < 0.02
q = 2e-3*np.array([1., 1, 0]); mod = lambda T, e: rho*w2(q, T, e)[0]*a*a/(q@q)/1e9
vel = lambda x: np.sign(x)*np.sqrt(abs(x)*1e9/rho)
ex = [mod(T_true, e) for e in (Lp, Tp)]; pred = pi*c/a/1e9
print(f"pi c/a = {pred:.3f} GPa")
print(f"[110] exact rho v^2: LA {ex[0]:.2f}, TA(1-10) {ex[1]:.2f} GPa; v {vel(ex[0]):.0f}, {vel(ex[1]):.0f} m/s")
for N in (4, 5, 32, 33):
    x = [mod(mix(N), e) for e in (Lp, Tp)]
    print(f"N={N}: LA {x[0]:.2f} ({x[0]-ex[0]:+.2f}), TA {x[1]:.2f} ({x[1]-ex[1]:+.2f}) GPa; v {vel(x[0]):.0f}, {vel(x[1]):.0f} m/s")
    if N > 30:
        assert abs((x[0]-ex[0])/pred+(-1)**N) < 0.02 and abs((x[1]-ex[1])/pred-(-1)**N) < 0.02
print("ALL CHECKS PASSED")
```

It prints:

```
max |dT| (1/a^3), N=3,4: grid 8e-15, Gamma limit 3e-09, kernel vs real space 1e-14
[100] N=4, qa=pi/N: dT_xx cross 3.652e-05, formula 3.643e-05 (1/a^3)
[100] N=6, qa=pi/N: dT_xx cross 4.624e-08, formula 4.601e-08 (1/a^3)
s=(0.5, 0.5): E_xy -0.07227; lattice dT_xy/4pi (same) N=4,8,16,64: -0.11897 -0.08441 -0.07533 -0.07246
s=(0.3, 0.7): E_xy -0.06507; lattice dT_xy/4pi (same) N=4,8,16,64: -0.09865 -0.07375 -0.06725 -0.06521
s=(1.5, 1.5): E_xy +0.04677; lattice dT_xy/4pi (same) N=4,8,16,64: +0.05638 +0.04778 +0.04691 +0.04678
E_xy(2.5,2.5) = +0.00828 (dimensionless)
gamma = -0.53265; lattice N=8,32,64: -0.55757 -0.53413 -0.53293
acoustic d(Ts-Tc)_xy/(pi qx qy), N=4: mixed -0.9598, plain -0.4598
acoustic d(Ts-Tc)_xy/(pi qx qy), N=5: mixed +0.9751, plain +0.4751
acoustic d(Ts-Tc)_xy/(pi qx qy), N=8: mixed -0.9902, plain -0.4902
acoustic d(Ts-Tc)_xy/(pi qx qy), N=9: mixed +0.9922, plain +0.4923
acoustic d(Ts-Tc)_xy/(pi qx qy), N=32: mixed -0.9992, plain -0.4993
acoustic d(Ts-Tc)_xy/(pi qx qy), N=33: mixed +0.9992, plain +0.4993
zone face qa=(pi,0.7,0), N=3: mixed T_xy -0.7498 (1/a^3), exact 4e-16
a=4.0 A, m=100,30 u, Z=1, eps=2, kL=12, kT=2, k2=4 N/m
c=1.8024 N/m, 4 pi c=22.650 N/m, s=42.667 N/m, mu=23.077 u, rho=3373.0 kg/m^3
Gamma: TO 160.71 cm^-1 (4.818 THz), LO 206.12 cm^-1 (6.179 THz)
[100] N=4 qa=pi/4 LO: exact 206.5009, mixed 206.5010 cm^-1
limit at s=(.5,.5): 4 pi c E=-1.6368 N/m, dLO -2.941, dTO +3.703 cm^-1
[110] N=4 s=.5: LO 201.35->197.39 (-3.961), TO 163.57->168.34 (+4.772) cm^-1
[110] N=8 s=.5: LO 204.85->201.66 (-3.196), TO 161.41->165.39 (+3.976) cm^-1
[110] N=16 s=.5: LO 205.80->202.80 (-3.005), TO 160.88->164.66 (+3.771) cm^-1
[110] N=64 s=.5: LO 206.10->203.16 (-2.945), TO 160.72->164.43 (+3.707) cm^-1
pi c/a = 14.156 GPa
[110] exact rho v^2: LA 47.12, TA(1-10) 32.53 GPa; v 3738, 3106 m/s
N=4: LA 33.53 (-13.59), TA 46.12 (+13.59) GPa; v 3153, 3698 m/s
N=5: LA 60.92 (+13.80), TA 18.73 (-13.80) GPa; v 4250, 2356 m/s
N=32: LA 32.97 (-14.14), TA 46.68 (+14.14) GPa; v 3127, 3720 m/s
N=33: LA 61.26 (+14.14), TA 18.39 (-14.14) GPa; v 4262, 2335 m/s
ALL CHECKS PASSED
```
